# Slowest Stress Relaxation in a Confined Line under Electromigration: verification in Python

```python
"""
Result under test: in a confined, void-free metal line with both ends closed to
atoms, the slowest approach to the electromigration steady state has the
relaxation time tau = L^2/(pi^2 kappa), kappa = D B Omega/(k_B T).

Symbols: x runs along the electron flow from 0 (cathode) to L (anode);
stress is hydrostatic, tension positive; D effective atomic diffusivity;
B effective modulus of the confined line; Omega atomic volume;
wind force F = e Z rho j per atom; the steady stress slope is -G, G = F/Omega.
SI units are used inside the program. Material values are rough, for copper.
"""
import numpy as np
from scipy.constants import e, k as k_B
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

# ---- inputs: copper damascene line, rough typical values ----
L = 20e-6
width, height = 100e-9, 200e-9
j = 1e10
Z = 1.0
Omega = 1.18e-29
B = 20e9
D0, E_act = 1e-9, 0.90 * e
T_test, T_use = 573.0, 378.0
rho_test, rho_use = 4e-8, 3e-8
expansion_mismatch = 14e-6      # copper minus surroundings, 1/K
surface_energy = 1.7            # J/m^2
E_vacancy = 1.2 * e
k_dielectric, depth = 0.3, 1e-6  # heat path from line to substrate


def diffusivity(T, E=E_act):
    return D0 * np.exp(-E / (k_B * T))


def kappa_of(T, E=E_act):
    return diffusivity(T, E) * B * Omega / (k_B * T)


def tau_of(T, E=E_act):
    return L**2 / (np.pi**2 * kappa_of(T, E))


kappa, tau = kappa_of(T_test), tau_of(T_test)
F_test, F_use = e * Z * rho_test * j, e * Z * rho_use * j
G, G_use = F_test / Omega, F_use / Omega
peak = G * L / 2


def series_stress(x, t):
    """Mode sum for a line that starts without stress."""
    n = np.arange(1, 800, 2)[:, None]
    x = np.atleast_1d(x)[None, :]
    modes = (4 * G * L / (n * np.pi)**2 * np.cos(n * np.pi * x / L)
             * np.exp(-n**2 * t / tau))
    return G * (L / 2 - x[0]) - modes.sum(axis=0)


def simulate(T, force, start_stress, times, cells=100, stress_dependent=False):
    """Count atoms cell by cell; y = Omega*N - 1, finite strain retained."""
    h = L / cells
    D = diffusivity(T)
    y0 = np.expm1(-start_stress * np.ones(cells) / B)

    def rate(t, y):
        stress = -B * np.log1p(y)
        mobility = D * (1 + y) / (k_B * T)
        if stress_dependent:
            mobility = mobility * np.exp(Omega * stress / (k_B * T))
        flux = np.zeros(cells + 1)      # closed ends keep zero flux
        flux[1:-1] = (0.5 * (mobility[1:] + mobility[:-1])
                      * (Omega * np.diff(stress) / h + force))
        return -np.diff(flux) / h

    run = solve_ivp(rate, (0, times[-1]), y0, method="LSODA", t_eval=times,
                    rtol=1e-8, atol=1e-11, lband=1, uband=1)
    assert run.success
    return -B * np.log1p(run.y.T)


def decay_time(times, gaps):
    return (times[1] - times[0]) / np.log(gaps[0] / gaps[1])


def decay_rates(kappa_faces, void_end=False):
    """Spectrum of -d/dx(kappa d/dx); closed ends, or zero stress at x=0."""
    cells = len(kappa_faces) + 1
    h = L / cells
    diagonal = np.zeros(cells)
    diagonal[:-1] += kappa_faces
    diagonal[1:] += kappa_faces
    if void_end:
        diagonal[0] += 2 * kappa_faces[0]
    return eigvalsh_tridiagonal(diagonal / h**2, -kappa_faces / h**2)


# ---- atom-counting simulation against the mode series ----
cells = 100
centres = (np.arange(cells) + 0.5) * L / cells
times = np.array([0.1, 0.5, 1.0, 1.5, 2.5]) * tau
history = simulate(T_test, F_test, 0.0, times)
series_error = max(np.max(np.abs(s - series_stress(centres, t)))
                   for s, t in zip(history, times)) / peak
# tolerance covers finite strain, of order peak/B = 0.3 percent
assert series_error < 5e-3
gaps = G * (L - L / cells) - (history[3:, 0] - history[3:, -1])
tau_simulated = decay_time(times[3:], gaps)
assert abs(tau_simulated / tau - 1) < 5e-3

# ---- spectrum with closed ends, and with a void at one end ----
uniform = np.full(399, kappa)
rates = decay_rates(uniform)
assert abs(rates[0]) < 1e-8 * rates[1]
for n in range(1, 5):
    assert abs(rates[n] * tau / n**2 - 1) < 1e-3
tau_void = 1 / decay_rates(uniform, void_end=True)[0]
assert abs(tau_void / (4 * tau) - 1) < 1e-3

# ---- projections of the steady profile on the modes ----
for n in range(1, 7):
    projection = 2 * quad(lambda s: (0.5 - s) * np.cos(n * np.pi * s), 0, 1)[0]
    expected = 4 / (n * np.pi)**2 if n % 2 else 0.0
    assert abs(projection - expected) < 1e-10

# ---- a deviation symmetric about the centre decays four times faster ----
times_sym = np.array([0.4, 0.7]) * tau
bump = simulate(T_test, 0.0, 80e6 * (centres / L - 0.5)**2, times_sym)
gaps_sym = 0.5 * (bump[:, 0] + bump[:, -1]) - 0.5 * (bump[:, 49] + bump[:, 50])
tau_symmetric = decay_time(times_sym, gaps_sym)
assert abs(tau_symmetric / (tau / 4) - 1) < 5e-3

# ---- early and late laws for the cathode end ----
def end_fraction(t):
    return series_stress(0.0, t)[0] / peak


t_early = 0.02 * tau
early_law = 2 * G * np.sqrt(kappa * t_early / np.pi) / peak
assert abs(end_fraction(t_early) / early_law - 1) < 1e-6
t90 = brentq(lambda t: end_fraction(t) - 0.90, 0.1 * tau, 10 * tau)
t99 = brentq(lambda t: end_fraction(t) - 0.99, 0.1 * tau, 10 * tau)
for t, missing in ((t90, 0.10), (t99, 0.01)):
    assert abs(t / (tau * np.log(8 / (np.pi**2 * missing))) - 1) < 1e-4

# ---- neglected: diffusivity that rises with tension as exp(Omega*s/kT) ----
faces = np.arange(1, 400) * L / 400
boost_test = np.exp(Omega * G * (L / 2 - faces) / (k_B * T_test))
shift_test = rates[1] / decay_rates(kappa * boost_test)[1] - 1
thermal = 3 * B * expansion_mismatch * (T_test - T_use)
tau_use = tau_of(T_use)
boost_use = np.exp(Omega * (thermal + G_use * (L / 2 - faces)) / (k_B * T_use))
tau_use_stressed = 1 / decay_rates(kappa_of(T_use) * boost_use)[1]
times_use = np.array([2.0, 3.0]) * tau_use
hot = simulate(T_use, F_use, thermal, times_use, stress_dependent=True)
gaps_use = G_use * (L - L / cells) - (hot[:, 0] - hot[:, -1])
tau_use_simulated = decay_time(times_use, gaps_use)
assert abs(tau_use_simulated / tau_use_stressed - 1) < 1e-2
assert abs(tau_use_simulated / tau_use - 1) > 0.1   # the effect is resolved

# ---- neglected: heating, activation energy, grains, vacancies, voids ----
radius = (width + height) / np.pi
heat_resistance = np.arccosh(depth / radius) / (2 * np.pi * k_dielectric)
heating = j**2 * rho_test * width * height * heat_resistance
heating_shift = tau_of(T_test + heating) / tau - 1
energy_factor = tau_of(T_test, E_act + 0.05 * e) / tau
uneven = np.where(faces < L / 2, 2 * kappa, kappa)
uneven_ratio = rates[1] / decay_rates(uneven)[1]
vacancy_storage = np.exp(-E_vacancy / (k_B * T_test)) * B * Omega / (k_B * T_test)


def critical_radius(stress):
    """Radius at the top of the energy barrier of a spherical void."""
    guess = 2 * surface_energy / stress
    energy = lambda s: -(surface_energy * s**2 - stress * guess * s**3 / 3)
    top = minimize_scalar(energy, bounds=(0.1, 1.4), method="bounded").x
    assert abs(top - 1) < 1e-3
    return guess


peak_use = thermal + G_use * L / 2
r_test, r_use = critical_radius(peak), critical_radius(peak_use)

# ---- printed numbers ----
hour, year = 3600.0, 365.25 * 86400
print("INPUTS (rough, copper damascene line)")
print(f"length L = {L*1e6:.0f} um")
print(f"width, height = {width*1e9:.0f}, {height*1e9:.0f} nm")
print(f"current density j = {j/1e10:.1f} MA/cm2")
print(f"effective charge number Z = {Z:.1f}")
print(f"atomic volume Omega = {Omega*1e27:.4f} nm^3")
print(f"effective modulus B = {B/1e9:.0f} GPa")
print(f"D prefactor = {D0:.1e} m^2/s")
print(f"activation energy = {E_act/e:.2f} eV")
print(f"test, use temperature = {T_test:.0f}, {T_use:.0f} K")
print(f"resistivity test, use = {rho_test*1e8:.1f}, {rho_use*1e8:.1f} uohm cm")
print(f"expansion mismatch = {expansion_mismatch*1e6:.0f} ppm/K")
print(f"surface energy = {surface_energy:.1f} J/m^2")
print(f"vacancy formation energy = {E_vacancy/e:.1f} eV")
print(f"dielectric conductivity = {k_dielectric:.1f} W/(m K)")
print(f"line height above substrate = {depth*1e6:.1f} um")
print("RESULTS AT TEST TEMPERATURE")
print(f"k_B T = {k_B*T_test/e:.5f} eV")
print(f"diffusivity D = {diffusivity(T_test):.3e} m^2/s")
print(f"B Omega/(k_B T) = {B*Omega/(k_B*T_test):.2f}")
print(f"kappa = {kappa:.3e} m^2/s")
print(f"wind force F = {F_test:.3e} N")
print(f"size of stress slope G = {G/1e12:.3f} MPa/um")
print(f"steady end stress G L/2 = {peak/1e6:.1f} MPa")
print(f"product j L = {j*L/100:.0f} A/cm")
print(f"tau = {tau:.4e} s = {tau/hour:.2f} h")
print(f"tau from simulation = {tau_simulated/hour:.2f} h")
print(f"largest series error / end stress = {100*series_error:.2f} %")
print(f"next mode present, tau/9 = {tau/9/hour:.2f} h")
print(f"symmetric deviation, simulated = {tau_symmetric/hour:.2f} h")
print(f"void at one end, slowest time = {tau_void/hour:.1f} h")
print(f"end stress fraction at 0.02 tau = {end_fraction(t_early):.4f}")
print(f"end stress fraction at tau = {end_fraction(tau):.4f}")
print(f"time to 90 % = {t90/tau:.3f} tau = {t90/hour:.1f} h")
print(f"time to 99 % = {t99/tau:.3f} tau = {t99/hour:.1f} h")
print("NEGLECTED EFFECTS")
print(f"stress-dependent D, test: tau shift = {100*shift_test:.3f} %")
print(f"Joule heating = {heating:.2f} K")
print(f"Joule heating: tau shift = {100*heating_shift:.2f} %")
print(f"activation energy +0.05 eV: tau times {energy_factor:.2f}")
print(f"D doubled in one half: tau times {uneven_ratio:.3f}")
print(f"vacancy storage / elastic storage = {vacancy_storage:.1e}")
print(f"critical void radius at steady end stress, test = {r_test*1e9:.0f} nm")
print(f"use: tau, no stress effect = {tau_use/year:.1f} years")
print(f"use: tau ratio to test = {tau_use/tau:.0f}")
print(f"use: thermal tension, shear relaxed = {thermal/1e6:.0f} MPa")
print(f"use: end stress with tension = {peak_use/1e6:.0f} MPa")
print(f"use: tau, stress-dependent D = {tau_use_stressed/year:.1f} years")
print(f"use: same from simulation = {tau_use_simulated/year:.1f} years")
print(f"use: critical void radius at steady end stress = {r_use*1e9:.0f} nm")
print("all tests passed")
```

Printed output:

```
INPUTS (rough, copper damascene line)
length L = 20 um
width, height = 100, 200 nm
current density j = 1.0 MA/cm2
effective charge number Z = 1.0
atomic volume Omega = 0.0118 nm^3
effective modulus B = 20 GPa
D prefactor = 1.0e-09 m^2/s
activation energy = 0.90 eV
test, use temperature = 573, 378 K
resistivity test, use = 4.0, 3.0 uohm cm
expansion mismatch = 14 ppm/K
surface energy = 1.7 J/m^2
vacancy formation energy = 1.2 eV
dielectric conductivity = 0.3 W/(m K)
line height above substrate = 1.0 um
RESULTS AT TEST TEMPERATURE
k_B T = 0.04938 eV
diffusivity D = 1.214e-17 m^2/s
B Omega/(k_B T) = 29.83
kappa = 3.621e-16 m^2/s
wind force F = 6.409e-17 N
size of stress slope G = 5.431 MPa/um
steady end stress G L/2 = 54.3 MPa
product j L = 2000 A/cm
tau = 1.1194e+05 s = 31.09 h
tau from simulation = 31.10 h
largest series error / end stress = 0.04 %
next mode present, tau/9 = 3.45 h
symmetric deviation, simulated = 7.78 h
void at one end, slowest time = 124.4 h
end stress fraction at 0.02 tau = 0.1016
end stress fraction at tau = 0.7018
time to 90 % = 2.093 tau = 65.1 h
time to 99 % = 4.395 tau = 136.7 h
NEGLECTED EFFECTS
stress-dependent D, test: tau shift = 0.071 %
Joule heating = 0.13 K
Joule heating: tau shift = -0.39 %
activation energy +0.05 eV: tau times 2.75
D doubled in one half: tau times 0.771
vacancy storage / elastic storage = 8.3e-10
critical void radius at steady end stress, test = 63 nm
use: tau, no stress effect = 28.4 years
use: tau ratio to test = 7997
use: thermal tension, shear relaxed = 164 MPa
use: end stress with tension = 205 MPa
use: tau, stress-dependent D = 19.6 years
use: same from simulation = 19.6 years
use: critical void radius at steady end stress = 17 nm
all tests passed
```
